# The tilt at which a stressed film shows its unstressed lattice spacing: a numerical check

```python
"""
Result under test: an isotropic film under equal in-plane stresses, with a
traction-free surface, shows its unstressed lattice spacing at the tilt psi0,
    sin(psi0)^2 = 2 nu / (1 + nu)      (first order in strain).
nu: Poisson ratio; E: Young modulus; psi: angle between the film normal and
the diffraction vector; d: measured plane spacing; d0: unstressed spacing.
The independent road deforms a crystal lattice, takes the spacing from its
reciprocal lattice, and searches numerically for the tilt where d = d0.
Stresses and moduli are in GPa, lengths in nm. Tension is positive.
"""
import numpy as np
from scipy.optimize import brentq
from scipy.spatial.transform import Rotation

# Rough typical values for a polycrystalline iron film
E, NU, STRESS = 210.0, 0.28, 0.500
A0, WAVELENGTH = 0.287, 0.229
C11, C12, C44 = 230.0, 135.0, 117.0
EXPANSION, DELTA_T = 12e-6, 10.0
HKL = np.array([2.0, 1.0, 1.0])
D0 = A0 / np.linalg.norm(HKL)


def formula_tilt(nu):
    return np.degrees(np.arcsin(np.sqrt(2 * nu / (1 + nu))))


def principal_strains(s1, s2, young, nu):
    """Invert the isotropic stiffness relation with zero normal stress."""
    lam = young * nu / ((1 + nu) * (1 - 2 * nu))
    mu = young / (2 * (1 + nu))
    stiffness = lam * np.ones((3, 3)) + 2 * mu * np.eye(3)
    return np.linalg.solve(stiffness, np.array([s1, s2, 0.0]))


def direction(tilt_deg, azimuth_deg=0.0):
    t, a = np.radians([tilt_deg, azimuth_deg])
    return np.array([np.sin(t) * np.cos(a), np.sin(t) * np.sin(a), np.cos(t)])


def frame(v):
    """Right-handed orthonormal frame whose first column is along v."""
    v = v / np.linalg.norm(v)
    u = np.cross(v, np.eye(3)[np.argmin(np.abs(v))])
    u = u / np.linalg.norm(u)
    return np.column_stack([v, u, np.cross(v, u)])


def spacing(tilt, strains, azimuth=0.0):
    """Spacing of the grain whose deformed plane normal has the given tilt."""
    deform = np.diag(1 + strains)
    n = direction(tilt, azimuth)
    orientation = frame(deform.T @ n) @ frame(HKL).T
    cell = deform @ (A0 * orientation)
    g = np.linalg.inv(cell).T @ HKL
    assert np.allclose(g / np.linalg.norm(g), n, atol=1e-10)
    return 1 / np.linalg.norm(g)


def neutral_tilt(strains, azimuth=0.0, reference=D0):
    return brentq(lambda t: spacing(t, strains, azimuth) - reference, 0, 90)


# Small-strain limit: several Poisson ratios, moduli, signs and azimuths
nu_table = []
for nu in (0.05, 0.20, 0.28, 0.30, 0.35, 0.49):
    for young, s, az in ((210.0, 1e-3, 0), (70.0, -1e-3, 37), (400.0, 2e-3, 80)):
        found = neutral_tilt(principal_strains(s, s, young, nu), az)
        assert abs(found - formula_tilt(nu)) < 1e-3
    nu_table.append((nu, found))

# A negative Poisson ratio leaves no tilt with the unstressed spacing
auxetic = principal_strains(1e-3, 1e-3, E, -0.2)
assert all(spacing(t, auxetic) > D0 for t in np.linspace(0, 90, 91))

# The example film
film = principal_strains(STRESS, STRESS, E, NU)
assert np.isclose(film[0], (1 - NU) * STRESS / E, rtol=1e-10)
assert np.isclose(film[2], -2 * NU * STRESS / E, rtol=1e-10)
psi0 = formula_tilt(NU)
psi_tension = neutral_tilt(film)
psi_compression = neutral_tilt(principal_strains(-STRESS, -STRESS, E, NU))
assert abs(psi_tension - psi0) < 0.05 and abs(psi_compression - psi0) < 0.05
for t in np.linspace(0, 90, 10):
    s2 = np.sin(np.radians(t)) ** 2
    linear = STRESS / E * ((1 + NU) * s2 - 2 * NU)
    finite = np.sqrt((1 + film[0]) ** 2 * s2 + (1 + film[2]) ** 2 * (1 - s2))
    ratio = spacing(t, film) / D0
    assert abs(ratio - 1 - linear) < 5e-6      # second order in strain
    assert abs(ratio - finite) < 1e-12

# Straight-line analysis of simulated spacings
tilts = np.array([0.0, 15.0, 30.0, 45.0, 60.0])
d_values = np.array([spacing(t, film) for t in tilts])
slope, intercept = np.polyfit(np.sin(np.radians(tilts)) ** 2, d_values, 1)
d_ref = intercept + slope * 2 * NU / (1 + NU)
stress_found = slope / d_ref * E / (1 + NU)
assert abs(d_ref / D0 - 1) < 5e-6
assert abs(stress_found / STRESS - 1) < 3e-3

# Cubic crystal anisotropy
C = np.diag([C11 - C12] * 3 + [C44] * 3)
C[:3, :3] += C12
S = np.linalg.inv(C)


def grain_strain(stress):
    v = S @ np.array([stress[0, 0], stress[1, 1], stress[2, 2],
                      stress[1, 2], stress[0, 2], stress[0, 1]])
    return np.array([[v[0], v[5] / 2, v[4] / 2],
                     [v[5] / 2, v[1], v[3] / 2],
                     [v[4] / 2, v[3] / 2, v[2]]])


def grain_stress(e):
    v = C @ np.array([e[0, 0], e[1, 1], e[2, 2],
                      2 * e[1, 2], 2 * e[0, 2], 2 * e[0, 1]])
    return np.array([[v[0], v[5], v[4]], [v[5], v[1], v[3]], [v[4], v[3], v[2]]])


def uniform_stress_strain(tilt, hkl):
    """Strain along the plane normal, averaged over grains spun about it."""
    h = hkl / np.linalg.norm(hkl)
    total = 0.0
    for spin in np.arange(12) * 2 * np.pi / 12:
        turn = Rotation.from_euler("x", spin).as_matrix()
        R = frame(direction(tilt)) @ turn @ frame(h).T
        total += h @ grain_strain(R.T @ np.diag([1.0, 1.0, 0.0]) @ R) @ h
    return total / 12


reuss = {}
s0 = S[0, 0] - S[0, 1] - S[3, 3] / 2
for name in ("110", "200", "211", "222"):
    hkl = np.array([float(c) for c in name])
    reuss[name] = brentq(lambda t: uniform_stress_strain(t, hkl), 0, 90)
    h2 = hkl ** 2
    gamma = (h2[0] * h2[1] + h2[1] * h2[2] + h2[2] * h2[0]) / h2.sum() ** 2
    sin2 = -2 * (S[0, 1] + s0 * gamma) / (S[0, 0] - S[0, 1] - 3 * s0 * gamma)
    assert abs(np.sin(np.radians(reuss[name])) ** 2 - sin2) < 1e-9
assert abs(reuss["211"] - psi0) < 1 < abs(reuss["200"] - psi0)

# Uniform strain: orientation-averaged normal stress must vanish
nodes, weights = np.polynomial.legendre.leggauss(6)
from_plane = from_normal = 0.0
for x, w in zip(nodes, weights):
    for a in np.arange(8) * np.pi / 4:
        for c in np.arange(8) * np.pi / 4:
            R = Rotation.from_euler("ZYZ", [a, np.arccos(x), c]).as_matrix()
            for diag, kind in (([1.0, 1.0, 0.0], 0), ([0.0, 0.0, 1.0], 1)):
                s33 = (R @ grain_stress(R.T @ np.diag(diag) @ R) @ R.T)[2, 2]
                if kind == 0:
                    from_plane += w * s33 / 128
                else:
                    from_normal += w * s33 / 128
e3_ratio = -from_plane / from_normal
voigt = np.degrees(np.arcsin(np.sqrt(-e3_ratio / (1 - e3_ratio))))
bulk, shear = (C11 + 2 * C12) / 3, (C11 - C12 + 3 * C44) / 5
nu_voigt = (3 * bulk - 2 * shear) / (2 * (3 * bulk + shear))
assert abs(voigt - formula_tilt(nu_voigt)) < 1e-6

# Other neglected effects
uneven = principal_strains(STRESS, 0.9 * STRESS, E, NU)
uneven_tilts = [neutral_tilt(uneven, az) for az in (0, 90)]
for got, s_dir in zip(uneven_tilts, (1.0, 0.9)):
    want = np.degrees(np.arcsin(np.sqrt(NU * 1.9 / ((1 + NU) * s_dir))))
    assert abs(got - want) < 0.05
warm_tilt = neutral_tilt(film, reference=D0 / (1 + EXPANSION * DELTA_T))
other_nu = principal_strains(STRESS, STRESS, E, 0.30)
nu_error = spacing(psi0, other_nu) / D0 - 1
tilt_error = (spacing(psi0 + 0.5, film) - spacing(psi0, film)) / D0
assert abs(nu_error) < 0.1 * abs(film[2])

print(f"Young modulus {E:.0f} GPa, Poisson ratio {NU:.2f}")
print(f"In-plane stress {1000 * STRESS:.0f} MPa (tension)")
print(f"Lattice parameter {A0:.3f} nm, wavelength {WAVELENGTH:.3f} nm")
print(f"Unstressed 211 spacing d0 = {D0:.6f} nm")
print(f"sin^2(psi0) = {2 * NU / (1 + NU):.4f}")
print(f"sin(psi0) = {np.sqrt(2 * NU / (1 + NU)):.4f}")
print(f"Neutral tilt psi0, formula = {psi0:.2f} deg")
print(f"Neutral tilt, deformed lattice, tension = {psi_tension:.2f} deg")
print(f"Neutral tilt, same size compression = {psi_compression:.2f} deg")
print(f"In-plane strain e1 = {1e3 * film[0]:.3f} x 10^-3")
print(f"Normal strain e3 = {1e3 * film[2]:.3f} x 10^-3")
print("Neutral tilt from deformed lattice at other Poisson ratios:")
for nu, t in nu_table:
    print(f"  nu = {nu:.2f}: {t:.2f} deg")
print(f"  limit nu = 0.50, formula: {formula_tilt(0.5):.2f} deg")
print("Tilt (deg), sin^2, d (nm), strain (10^-3), 2theta (deg):")
for t in np.sort(np.append(tilts, psi0)):
    d = spacing(t, film)
    two_theta = 2 * np.degrees(np.arcsin(WAVELENGTH / (2 * d)))
    print(f"  {t:5.2f}  {np.sin(np.radians(t))**2:.4f}  {d:.6f}"
          f"  {1e3 * (d / D0 - 1):+.3f}  {two_theta:.2f}")
print(f"Fitted slope of d against sin^2 = {1e4 * slope:.3f} x 10^-4 nm")
print(f"Fitted intercept at zero tilt = {intercept:.6f} nm")
print(f"d0 read from the line at psi0 = {d_ref:.6f} nm")
print(f"Stress from the slope = {1000 * stress_found:.1f} MPa")
print(f"Iron stiffnesses C11, C12, C44 = {C11:.0f}, {C12:.0f}, {C44:.0f} GPa")
for name, t in reuss.items():
    print(f"Neutral tilt, uniform stress, {name} = {t:.1f} deg")
print(f"Neutral tilt, uniform strain, all reflections = {voigt:.1f} deg")
print(f"Second stress 10 % lower: tilt along larger = {uneven_tilts[0]:.1f} deg")
print(f"Second stress 10 % lower: tilt along smaller = {uneven_tilts[1]:.1f} deg")
print(f"Thermal expansion {1e6 * EXPANSION:.0f} x 10^-6 per K")
print(f"Film {DELTA_T:.0f} K warmer than d0 value: tilt = {warm_tilt:.1f} deg")
print(f"True nu 0.30, tilt set for 0.28: d error = {1e3 * nu_error:+.3f} x 10^-3")
print(f"Tilt set 0.5 deg too high: d error = {1e3 * tilt_error:+.3f} x 10^-3")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Young modulus 210 GPa, Poisson ratio 0.28
In-plane stress 500 MPa (tension)
Lattice parameter 0.287 nm, wavelength 0.229 nm
Unstressed 211 spacing d0 = 0.117167 nm
sin^2(psi0) = 0.4375
sin(psi0) = 0.6614
Neutral tilt psi0, formula = 41.41 deg
Neutral tilt, deformed lattice, tension = 41.39 deg
Neutral tilt, same size compression = 41.43 deg
In-plane strain e1 = 1.714 x 10^-3
Normal strain e3 = -1.333 x 10^-3
Neutral tilt from deformed lattice at other Poisson ratios:
  nu = 0.05: 17.98 deg
  nu = 0.20: 35.26 deg
  nu = 0.28: 41.41 deg
  nu = 0.30: 42.79 deg
  nu = 0.35: 46.06 deg
  nu = 0.49: 54.19 deg
  limit nu = 0.50, formula: 54.74 deg
Tilt (deg), sin^2, d (nm), strain (10^-3), 2theta (deg):
   0.00  0.0000  0.117011  -1.333  156.22
  15.00  0.0670  0.117035  -1.129  156.11
  30.00  0.2500  0.117100  -0.571  155.81
  41.41  0.4375  0.117167  +0.001  155.50
  45.00  0.5000  0.117190  +0.192  155.40
  60.00  0.7500  0.117279  +0.953  155.00
Fitted slope of d against sin^2 = 3.572 x 10^-4 nm
Fitted intercept at zero tilt = 0.117011 nm
d0 read from the line at psi0 = 0.117167 nm
Stress from the slope = 500.2 MPa
Iron stiffnesses C11, C12, C44 = 230, 135, 117 GPa
Neutral tilt, uniform stress, 110 = 41.5 deg
Neutral tilt, uniform stress, 200 = 47.3 deg
Neutral tilt, uniform stress, 211 = 41.5 deg
Neutral tilt, uniform stress, 222 = 36.6 deg
Neutral tilt, uniform strain, all reflections = 40.9 deg
Second stress 10 % lower: tilt along larger = 40.1 deg
Second stress 10 % lower: tilt along smaller = 42.8 deg
Thermal expansion 12 x 10^-6 per K
Film 10 K warmer than d0 value: tilt = 39.1 deg
True nu 0.30, tilt set for 0.28: d error = -0.073 x 10^-3
Tilt set 0.5 deg too high: d error = +0.026 x 10^-3
ALL CHECKS PASSED
```
